# Stress-driven vacancy diffusion and the sign of the relaxation volume

## The situation

An oxide film in a resistive memory cell can carry a growth stress that varies through its thickness. Oxygen vacancies strain the lattice around them, so the stress does work when a vacancy moves from one depth to another. The question is where the vacancies gather during an anneal: on the more tensile side or the less tensile one.

Three conventions hold throughout. Stress $\sigma_{ij}$ is positive in tension, and a pressure $p$ is $\sigma_{ij}=-p\,\delta_{ij}$. Repeated indices are summed. Lattice sites are conserved: a vacancy moves by exchanging places with an atom. $N$ is the number of sites per reference volume, $c$ the vacant fraction and $n=Nc$ the vacancy density. Strains are small and the elasticity is linear.

## Elastic work on one vacancy

Load the surface of a body with dead tractions $t_i=\sigma_{ij}m_j$, where $m$ is the outward normal and $\sigma_{ij}$ is uniform. The body takes the displacement $u$ that minimises elastic energy plus load potential:
$$H(\sigma)=\min_u\Big[W(u)-\sigma_{ij}\oint u_i m_j\,dS\Big].$$
When $\sigma$ changes slightly, $u$ changes too, but at a minimum that change contributes nothing to first order. What remains is the explicit dependence on $\sigma$:
$$\delta H=-\,\delta\sigma_{ij}\oint u_i m_j\,dS .$$

Apply this to the body with a vacancy and to the same body without one, and subtract. The surface integral at zero load, defect minus perfect, is the relaxation-volume tensor $v_{ij}$ (its symmetric part, since $\sigma_{ij}$ is symmetric). Its trace $v=v_{ii}$ is the volume change of the body. Integrating from zero load gives
$$\Delta H(\sigma)=\Delta H(0)-\sigma_{ij}v_{ij}+O(\sigma^2).\tag{1}$$
The minus sign says that a defect which expands the body lets a tensile load do work, and so costs less under tension. The quadratic term arises if the defect is softer or stiffer than its surroundings.

The volume in (1) is the one seen at the free outer surface, including any effect of the defect's own stiffness. A finite-element sphere shows this. Its inclusion has the volume of one site, $1/55$ nm³, and a misfit chosen to give $v=0.005$ nm³; the sphere has eight times the inclusion's radius. The computed free volume change is 0.00500 nm³, and a hydrostatic tension of 1.333 GPa changes the defect enthalpy $\Delta H$ (sphere with the misfit minus the same sphere without it) by $-0.0416$ eV, which is $-\sigma v$. With an inclusion half as stiff and the same misfit, the free volume change falls to 0.00362 nm³, and the part of the enthalpy linear in the load falls with it.

**Which volume is the formation volume?** If the removed oxygen goes to a reservoir of fixed chemical potential, the solid changes volume by $v$, and $v$ is its formation volume. If instead, in a crystal of one element, the removed atom is put back on a loaded surface, the crystal gains the atomic volume $\Omega_a$ there, and the traction does the further work $\sigma_{mm}\Omega_a$, with $\sigma_{mm}$ the normal stress there. Under hydrostatic stress the formation volume is then $v+\Omega_a$. With $v=-0.3\,\Omega_a$ it is $+0.7\,\Omega_a$, of the opposite sign. Redistribution inside a closed body creates no sites, so it is governed by $v_{ij}$.

## Chemical potential of many vacancies

Let $\bar n$ be the mean density, and measure strain from the stress-free state at $\bar n$. A density $n$ then has the stress-free strain $\varepsilon^*_{ij}=v_{ij}(n-\bar n)$. In a mean-field description, with $v_{ij}$ and the stiffness $C_{ijkl}$ independent of $n$, the free energy per volume is
$$f=f_{\rm mix}(n)+\tfrac12(\varepsilon-\varepsilon^*)_{ij}C_{ijkl}(\varepsilon-\varepsilon^*)_{kl},\qquad \sigma_{ij}=C_{ijkl}(\varepsilon-\varepsilon^*)_{kl}.$$
Differentiate at fixed total strain. The factor ½ cancels because $C$ is symmetric, and $\partial\varepsilon^*_{ij}/\partial n=v_{ij}$ brings the minus sign:
$$\mu=\left.\frac{\partial f}{\partial n}\right|_{\varepsilon}=f_{\rm mix}'(n)-v_{ij}\sigma_{ij}.$$
At fixed stress one uses $g=f-\sigma_{ij}\varepsilon_{ij}$. Its derivative contains the extra terms $(\partial f/\partial\varepsilon_{ij}-\sigma_{ij})\,\partial\varepsilon_{ij}/\partial n$, which vanish. Both routes give the same $\mu$, in agreement with (1).

For independent sites of energy $\mu_0$, counting arrangements and using Stirling's formula gives
$$f_{\rm mix}=N\{\mu_0c+kT[c\ln c+(1-c)\ln(1-c)]\}.$$
Since $dn=N\,dc$,
$$\mu=\mu_0+kT\ln\frac{c}{1-c}-v_{ij}\sigma_{ij}.\tag{2}$$

If a reservoir fixes $\mu$, stress multiplies the odds $c/(1-c)$ by $\exp(v_{ij}\sigma_{ij}/kT)$. Uniform tension then changes the number of vacancies. In a closed body it cannot, and a uniform $n$ stays uniform.

**Obtaining $v_{ij}$ from a supercell.** Put one vacancy in a cell of volume $V$ held at the shape of the perfect, stress-free cell. Then $\varepsilon=0$ and $\varepsilon^*_{ij}=v_{ij}/V$, so $\sigma_{ij}=-C_{ijkl}v_{kl}/V$. With the compliance $S=C^{-1}$,
$$v_{ij}=-V\,S_{ijkl}\,\sigma_{kl}.$$
A vacancy that wants to expand the cell leaves it under compression, hence the minus sign. If the vacancy changes the local stiffness, the formula holds in the limit of a large cell. In a charged cell the stress also depends on the reference chosen for the average electrostatic potential, so the formula needs a correction for that.

## Flux from hopping

Consider planes a distance $a$ apart, each with $aN$ sites per area. Write $u=-v_{ij}\sigma_{ij}$ for the stress energy of a vacancy. A jump needs a vacancy on one plane and an atom on the next. Replace the joint probability by the product of the means, and choose rates that satisfy detailed balance:
$$J=aN\Gamma\left[c_i(1-c_{i+1})e^{\delta}-c_{i+1}(1-c_i)e^{-\delta}\right],\qquad \delta=\frac{u_i-u_{i+1}}{2kT}.\tag{3}$$
For small $\delta$, put $e^{\pm\delta}\approx1\pm\delta$. In the terms without $\delta$ the products $c_ic_{i+1}$ cancel, leaving $c_i-c_{i+1}\approx-a\,c'$. The terms with $\delta$ add up to $2c(1-c)\delta\approx-c(1-c)\,a\,u'/kT$. With $D=\Gamma a^2$ and $n=Nc$,
$$J=-D\left[\nabla n-\frac{n(1-c)}{kT}\nabla(v_{ij}\sigma_{ij})\right]=-\frac{D\,n(1-c)}{kT}\nabla\mu.\tag{4}$$
The second form follows from (2), because $\nabla\ln[c/(1-c)]=\nabla c/[c(1-c)]$. For an isotropic tensor, $v_{ij}=v\,\delta_{ij}/3$, the drive is $v\nabla\sigma_h$ with $\sigma_h=\sigma_{ii}/3$. Vacancies with $v>0$ drift up the gradient of tension, and those with $v<0$ drift down it.

**Approach to rest.** Let $F$ be the total free energy including the potential of any dead loads. In mechanical equilibrium a change of strain costs nothing to first order, so only the change of $n$ counts. With $\partial n/\partial t=-\nabla\cdot J$ and blocking faces, integration by parts gives
$$\frac{dF}{dt}=\int\mu\frac{\partial n}{\partial t}\,dV=\int J\cdot\nabla\mu\,dV=-\int\frac{D\,n(1-c)}{kT}|\nabla\mu|^2\,dV\le0.$$
Motion stops when $\mu$ is uniform:
$$\frac{c}{1-c}\propto\exp\left(\frac{v_{ij}\sigma_{ij}}{kT}\right).\tag{5}$$
The jump rate $\Gamma$ does not appear. If stress alters the saddle points, it alters the time needed but not the resting profile. This was tested for the film below by spreading $\Gamma$ at random between 0.33 and 3 times its nominal value from bond to bond: the hopping equations ended on the predicted profile to within one part in $10^4$.

## A clamped film and its self-stress

The stress in (5) is the actual stress, which the vacancies themselves modify. Take an elastically isotropic film on a thick substrate that fixes its in-plane strain. The top face is free, so $\sigma_{zz}=0$. Let $v_{xx}=v_{yy}=v_p$, with no shear components. The in-plane elastic strain is $e=\varepsilon_m(z)-v_p(n-\bar n)$, where $\varepsilon_m$ comes from growth.

With Lamé constants $\lambda$ and $G$, the free face requires $\lambda(2e+e_z)+2Ge_z=0$, so $e_z=-2\lambda e/(\lambda+2G)$. The biaxial stress is then
$$\sigma_b=2(\lambda+G)e+\lambda e_z=\frac{2G(3\lambda+2G)}{\lambda+2G}\,e=Ye,\qquad Y=\frac{E}{1-\nu}.$$
The last step uses $\lambda=2G\nu/(1-2\nu)$ and $E=2G(1+\nu)$. With $\sigma_0=Y\varepsilon_m$,
$$\sigma_b=\sigma_0(z)-Yv_p(n-\bar n),\qquad v_{ij}\sigma_{ij}=2v_p\sigma_b.$$
The component $v_{zz}$ drops out because no stress acts along $z$. Setting $\mu$ uniform gives the resting law
$$\ln\frac{c}{1-c}+B(c-\bar c)=A+\frac{2v_p\sigma_0(z)}{kT},\qquad B=\frac{2Yv_p^2N}{kT}.\tag{6}$$
The constant $A$ is fixed by the number of vacancies. The left side rises with $c$, so each plane has one solution for given $A$. The mean of $c$ rises with $A$, so $A$ is unique as well. Two nested bracketing searches therefore solve the problem safely.

**Sign of the accumulation.** Differentiate (6) along $z$:
$$\frac{dc}{dz}=\frac{c(1-c)}{1+B\,c(1-c)}\;\frac{2v_p}{kT}\frac{d\sigma_0}{dz}.\tag{7}$$
Both $c(1-c)$ and $B$ are positive or zero. The self-stress reduces the slope at given $c$ but cannot reverse it. The sign is that of $v_p\,d\sigma_0/dz$. For an isotropic tensor $v_p=v/3$, and the sign of $v$ decides: $v>0$ enriches the more tensile side, $v<0$ depletes it. For an anisotropic tensor the trace can mislead, since $v$ may be positive while $v_p$ is negative. This presumes that all vacancies carry the same tensor in the same orientation to the film. If symmetry-related sites or differently oriented grains carry rotated copies of it, each orientation has its own drive. When the principal axes point equally often along $x$, $y$ and $z$, the mean of $v_{xx}+v_{yy}$ is $2v/3$, so to first order in the stress the total density again follows the trace.

**Two limits.** If $Bc(1-c)\ll1$, the vacancies follow the growth stress as if they did not disturb it. If $Bc(1-c)\gg1$, (7) becomes $N\,dc/dz=(d\sigma_0/dz)/(Yv_p)$. Then $d\sigma_b/dz=0$: the vacancies have moved until they have levelled the stress.

**Relaxation rate.** Let $\sigma_0$ be uniform and $n=\bar n+\eta(z,t)$ with small $\eta$. The stress term in (4) contributes $\nabla(2v_p\sigma_b)=-2Yv_p^2\nabla\eta$, so
$$J=-D_{\rm eff}\nabla\eta,\qquad D_{\rm eff}=D\left[1+B\,\bar c(1-\bar c)\right].\tag{8}$$
The correction contains $v_p^2$ and speeds up relaxation for either sign. With blocking faces a distance $L$ apart, the slowest ripple is $\cos(\pi z/L)$, which decays in the time $\tau=L^2/(\pi^2D_{\rm eff})$.

## Worked example: an HfO₂ film at 900 K

The film is 10 nm thick and holds 1% neutral oxygen vacancies. Its biaxial growth stress rises linearly from 0 at the bottom to 2 GPa at the top. The other inputs are rough typical values: $E=200$ GPa, $\nu=0.30$, $N=55$ nm⁻³ and $|v|=0.005$ nm³. Both signs of $v$ are treated, with everything else held fixed.

The hydrostatic stress at the top face is $\tfrac23\times2=1.333$ GPa. The stress energy there is
$$|v|\sigma_h=0.005\times1.333\ \text{GPa nm}^3=0.0416\ \text{eV},$$
or 0.54 in units of $kT=0.0776$ eV.

The film is divided into 40 planes, whose outermost centres lie at 0.025 and 1.975 GPa. Between these two the exponent is $0.5365\times1.95/2=0.523$. Without self-stress the odds would differ by the factor $e^{0.523}=1.69$.

For the self-stress, $Y=200/0.7=285.7$ GPa and $v_p=0.001667$ nm³. Then $2Yv_p^2N=0.0873$ GPa nm³ $=0.545$ eV, and $B=0.545/0.0776=7.0$. With $\bar c(1-\bar c)=0.0099$, the correction in (7) and (8) is about 0.07 at the mean density, so the film is near the weak-feedback limit. The solutions of (6) are:

| Case | $v_p$ (nm³) | $c$, low stress | $c$, high stress | Ratio |
|---|---|---|---|---|
| $v=+0.005$ nm³, isotropic | $+0.00167$ | 0.78% | 1.26% | 1.62 |
| $v=-0.005$ nm³, isotropic | $-0.00167$ | 1.26% | 0.78% | 0.62 |
| $v=+0.005$ nm³, $v_{zz}=0.007$ nm³ | $-0.00100$ | 1.16% | 0.86% | 0.74 |

The first two rows are mirror images. For a linear stress, $\sigma_0(L-z)=\sigma_0(L)-\sigma_0(z)$, so changing the sign of $v_p$ in (6) amounts to reflecting the film and shifting $A$. The third row has the same positive trace as the first, yet its tensile side is depleted. It describes vacancies whose long axes all lie along the film normal. If a third of the sites had this axis along each of $x$, $y$ and $z$, the total ratio would be 1.74, and the tensile side would be enriched.

The drop from 1.69 to 1.62 in the first row has two parts. The occupations differ by 0.00483, so self-stress lowers the exponent by $7.0\times0.00483=0.034$, to 0.489, and the odds ratio to 1.63. Converting odds to fractions gives 1.62. The self-stress at the high-stress plane is $-0.07$ GPa, a few per cent of the growth stress. It is also negative for $v<0$, at $-0.06$ GPa, because removing contracting defects relieves tension just as adding expanding ones does.

Linear response gives a quick estimate. Evaluating (7) at $\bar c$ predicts a relative spread $\Delta c/\bar c=0.99\times0.523/1.07=0.484$; the full solution gives $(1.259-0.776)/1=0.483$. The agreement is this close because the growth stress is linear and both $c$ and the feedback are small. Then (7) is nearly $dc/dz=\kappa c$ with constant $\kappa$, and the integral of that equation over the film is $\kappa L\bar c$ without any expansion in $\kappa L$. A much stronger drive raises $c$ and the feedback at the enriched face, and the estimate then runs high: by 4% for a top stress of 10 GPa. For a curved stress profile the estimate is in general less accurate.

**Open body.** Now hold the stress fixed at its top-face value and let a reservoir supply vacancies. For an isotropic tensor the odds are multiplied by $e^{\pm0.5365}$. The vacant fraction goes from 1% to 1.70% for $v>0$ and to 0.59% for $v<0$. Here the total number changes, whereas in the closed film it was conserved.

**Time.** With a rough barrier of 2.5 eV for the neutral vacancy and an attempt rate of $10^{13}$ s⁻¹, $\Gamma=10^{13}e^{-2.5/0.07756}\approx0.10$ s⁻¹. For $a=0.25$ nm this gives $D=6.3\times10^{-17}$ cm²/s, and
$$\tau=\frac{(10^{-6}\ \text{cm})^2}{\pi^2\times1.07\times6.3\times10^{-17}\ \text{cm}^2/\text{s}}\approx1.5\times10^3\ \text{s},$$
about 25 minutes. At 300 K the same barrier gives about $10^{31}$ s. In this model the profile formed in the anneal is frozen in.

## What the model leaves out

**Changed stiffness.** Replacing one site volume by a hole bounds no real vacancy, but it sets a scale for the quadratic term in (1). Under 1.333 GPa of hydrostatic tension it is $-0.0016$ eV, about 4% of the linear term. The film's biaxial load also has a shear part. For a spherical hole, the standard elastic solution gives it a further $-0.0019$ eV, so the quadratic term is about 8% of the linear one in all.

**Charge.** The stress force on a vacancy in the example is 0.0042 eV/nm. On a charge of $2e$, a field of 0.0021 V/nm, or 0.021 MV/cm, exerts the same force. Switching fields are roughly of the order of 1 MV/cm, some fifty times larger. With the relaxation volume and stress gradient of the example, stress would thus be a small correction to field drift during switching. A charged vacancy can have a different relaxation volume, and a steeper stress gradient raises the stress force in proportion, so the comparison should be repeated for the case in hand. For charged vacancies (2) needs the electrostatic energy as well.

An electrode may also ionise vacancies near it. If all vacancies in a layer of width $w$ carry $2e$, integrating Poisson's equation gives the potential drop $\phi=2e\bar n w^2/(2\epsilon)$. For an assumed 0.5 V and relative permittivity 20, $w=1.0$ nm, a tenth of the film at each such contact. The field at the contact would then be $2\phi/w=1$ V/nm, or 10 MV/cm, which is above the several MV/cm at which HfO₂ films typically break down. The width is therefore only a rough scale, and a real contact would probably ionise fewer vacancies or rearrange them. The neutral model does not apply in such a layer.

**Comparison with real films.** A thickness of 10 nm and stresses of order 1 GPa lie in the range of real HfO₂ films. The relaxation volume is less certain: it depends on charge state and crystal phase, so its sign should be computed for the case in hand. The anneal at 900 K is hot for a wafer that already carries metal wiring, for which 700 K is a rough limit. There $kT=0.0603$ eV, the jump rate falls by $e^{41.4-32.2}\approx10^4$, and $\tau$ grows to some $10^7$ s, so neutral vacancies would not reach the resting profile in a practical anneal. Real films also have grain boundaries and interfaces that bind vacancies, which breaks the assumption of equal sites. A site energy lower by 0.1 eV multiplies the odds at 900 K by $e^{0.1/0.0776}=3.6$, more than the whole stress effect found here. The growth stress, which the model holds fixed, may also change during the anneal, for instance if an amorphous film crystallises. Finally, the closed film assumes that no oxygen crosses its faces. An electrode that takes up oxygen, such as titanium, adds vacancies to the film, and their number is then not conserved.

## Use in a simulation

Compute the full tensor $v_{ij}$ for the relevant charge state, correcting for the potential reference if the cell is charged, and judge the direction of the stress-driven drift from the gradient of $v_{ij}\sigma_{ij}$, taken for each kind of site and each orientation present in the film and summed over their populations. Update the stress as the vacancies move; in the clamped film this is the term $-Yv_p(n-\bar n)$. The discrete flux (3) is preferable to a direct difference form of the first expression in (4). Setting (3) to zero on every bond reproduces (5) for any size of $\delta$, and so does a difference of $\mu$ in the second expression, while differencing $\nabla n$ and the drift term separately needs $|\delta|\ll1$. In the example the stress energy changes by about $0.013\,kT$ per plane, so both forms are adequate. The numerical output lists the values to more digits than the rough inputs justify, for comparison with an implementation.

## Numbers as computed

```
Temperature: 900 K, kT = 0.07756 eV
Young modulus 200 GPa, Poisson ratio 0.30
Biaxial modulus Y: 285.7 GPa
Oxygen site density: 55 nm^-3
Mean vacant fraction: 0.010, density 0.550 nm^-3
Relaxation volume size |v|: 0.0050 nm^3
Film thickness: 10.0 nm, 40 planes, step 0.25 nm
Biaxial stress: 0 to 2.0 GPa across film
Hydrostatic stress at top face: 1.3333 GPa
|v| times that stress: 0.04161 eV
The same over kT: 0.5365
Sphere test, free volume change: 0.005000 nm^3
Sphere test, work term: -0.04161 eV
Half-stiff defect, free volume change: 0.003623 nm^3
Stress at end planes: 0.025, 1.975 GPa
v>0: vp 0.00167, vz 0.00167, trace 0.00500 nm^3
  fraction at low-stress plane: 0.7759 %
  fraction at high-stress plane: 1.2592 %
  ratio high/low: 1.6230
  odds ratio without self-stress: 1.6873
  self-stress at high-stress plane: -0.0679 GPa
v<0: vp -0.00167, vz -0.00167, trace -0.00500 nm^3
  fraction at low-stress plane: 1.2592 %
  fraction at high-stress plane: 0.7759 %
  ratio high/low: 0.6162
  odds ratio without self-stress: 0.5927
  self-stress at high-stress plane: -0.0587 GPa
aniso: vp -0.00100, vz 0.00700, trace 0.00500 nm^3
  fraction at low-stress plane: 1.1587 %
  fraction at high-stress plane: 0.8557 %
  ratio high/low: 0.7385
  odds ratio without self-stress: 0.7306
  self-stress at high-stress plane: -0.0227 GPa
D_eff/D from self-stress: 1.0696
Barrier 2.5 eV, attempt rate 1e+13 1/s
D at 900 K: 6.259e-17 cm^2/s
Relaxation time at 900 K: 1.514e+03 s
Relaxation time at 300 K: 1.34e+31 s
Open body, top-face stress, v>0: 1.6980 %
Open body, top-face stress, v<0: 0.5872 %
Second-order elastic term (hole): -0.00159 eV
Stress force on vacancy: 0.00416 eV/nm
Matching field on charge 2e: 0.0208 MV/cm
Ionised layer, 0.5 V, permittivity 20: 1.002 nm
```
